# One-Loop Relation Between the Pole and MS-bar Lepton Masses in QED: verification in Python

```python
# One-loop QED relation between pole mass M and MS-bar mass m(mu), hbar = c = 1:
#   M = m(mu) [1 + a (4 + 3 L)] = m(mu) [1 + (alpha/pi)(1 + (3/4) L)],
#   a = alpha/(4 pi), L = ln(mu^2/m^2), d = 4 - 2 eps, xi = covariant gauge parameter.
# Self-energy: Sigma = a [m A(p^2) + pslash B(p^2)], propagator i/(pslash - m0 - Sigma).
# In the loop tests m = 1 and p = (P,0,0,0) with P <= 1.
# Independent road: the Wick-rotated loop integral is done by radial-angular quadrature
# in non-integer d, without Feynman parameters; poles and finite parts come from eps -> 0.
import numpy as np
import sympy as sp
from numpy.polynomial import Chebyshev
from scipy.special import gamma
from scipy.optimize import brentq
from scipy.constants import physical_constants as pc, alpha

pi, EG = np.pi, np.euler_gamma

# ---------- Dirac algebra with explicit matrices ----------
X = np.array([[0, 1], [1, 0]], complex)
Y = np.array([[0, -1j], [1j, 0]])
Z = np.diag([1.0 + 0j, -1.0])
rng = np.random.default_rng(1)
for dim in (2, 4, 6):
    n = dim // 2
    G = []
    for j in range(n):
        for S in (X, Y):
            mat = np.eye(1)
            for f in [Z] * j + [S] + [np.eye(2)] * (n - j - 1):
                mat = np.kron(mat, f)
            G.append(mat)
    gam = [G[0]] + [1j * g for g in G[1:]]
    met = np.array([1.0] + [-1.0] * (dim - 1))
    one = np.eye(2 ** n)
    slash = lambda v: sum(met[i] * v[i] * gam[i] for i in range(dim))
    p, k, m = rng.normal(size=dim), rng.normal(size=dim), 0.7
    ps, ks, k2, kp = slash(p), slash(k), met @ (k * k), met @ (k * p)
    lhs = sum(met[i] * gam[i] @ (ps - ks + m * one) @ gam[i] for i in range(dim))
    assert np.allclose(lhs, dim * m * one - (dim - 2) * (ps - ks))
    assert np.allclose(ks @ (ps - ks + m * one) @ ks, 2 * kp * ks - k2 * (ps + ks - m * one))
    u, qi = ps - m * one, np.linalg.inv(ps - ks - m * one)
    assert np.allclose(ks @ qi @ ks, u @ qi @ u - u - ks)

# ---------- Euclidean master integrals by radial quadrature ----------
h = 0.25
sphere = lambda d: 2 * pi ** (d / 2) / gamma(d / 2)
tt = np.arange(-40, 200, h)
for eps, Dl in ((0.2, 1.7), (0.45, 0.3)):
    d = 4 - 2 * eps
    w = h * sphere(d) / (2 * pi) ** d * (4 * pi) ** (d / 2) * np.exp(-2 * eps * tt)
    il2 = np.exp(-2 * tt)
    den = 1 + Dl * il2
    assert abs((w / den ** 2).sum() / (gamma(eps) * Dl ** -eps) - 1) < 1e-10
    assert abs((w / den ** 3).sum() / (d / 4 * gamma(eps) * Dl ** -eps) - 1) < 1e-10
    assert abs((w * il2 / den ** 3).sum() / (gamma(1 + eps) / 2 * Dl ** (-1 - eps)) - 1) < 1e-10

# ---------- grids: k = exp(t), and logistic nodes c on (0,1) ----------
t = np.arange(-70, 25 + h / 2, h)
s = np.arange(-50, 36 + h / 2, h)
c, omc = 1 / (1 + np.exp(-s)), 1 / (1 + np.exp(s))
wc = h * c * omc
kk = np.exp(t)[:, None]
cache = {}

def direct(P, eps, L, xi, four_dim_algebra=False):
    """A, B from the loop integral itself; k0 = i k c, c = cos(theta)."""
    if P not in cache:
        g = 1 / (1 + 2j * P * c / kk + (1 - P * P) / kk ** 2)  # k^2 / fermion denominator
        cache[P] = (g.real, -(kk * c / P) * g.imag)             # Re g, Re(i k c g / P)
    g0, g1 = cache[P]
    d = 4 - 2 * eps
    dn = 4.0 if four_dim_algebra else d
    wa = 2 * wc * (omc * (1 + c)) ** ((d - 3) / 2)
    fa = (dn - (1 - xi)) * (g0 @ wa)
    fb = -(dn - 2) * ((g0 - g1) @ wa) + (1 - xi) * (g0 @ (wa * (1 - 2 * c * c)) + g1 @ wa)
    pref = 16 * pi ** 2 * (np.exp(L + EG) / (4 * pi)) ** eps * sphere(d - 1) / (2 * pi) ** d
    out = []
    for f in (fa, fb):
        r = f * np.exp(-2 * eps * t)
        out.append(pref * h * (r.sum() + r[-1] / np.expm1(2 * eps * h)))  # pure power tail
    return np.array(out)

def feynman(P, eps, L, xi):
    x, d = c, 4 - 2 * eps
    D = x * (1 - P * P + x * P * P)
    N = gamma(eps) * np.exp(eps * (L + EG))
    A = N * (d - (1 - xi)) * (wc @ D ** -eps)
    B = -N * (wc @ ((d - 2) * omc * D ** -eps - (1 - xi) * (
        2 * x * D ** -eps + 2 * eps * omc * x * x * P * P * D ** (-1 - eps))))
    return np.array([A, B])

def renormalized(P, L, xi):
    x = c
    D = x * (1 - P * P + x * P * P)
    lg = L - np.log(D)
    A = wc @ ((3 + xi) * lg - 2)
    B = wc @ (-omc * (2 * lg - 2) + (1 - xi) * (2 * x * lg + 2 * omc * x * x * P * P / D))
    return np.array([A, B])

def laurent(P, L, xi, four=False):
    """Residues and finite parts of (A, B) from the direct quadrature."""
    e = 0.005 * np.arange(1, 10)
    y = np.array([ei * direct(P, ei, L, xi, four) for ei in e])
    fits = [Chebyshev.fit(e, y[:, i], 8) for i in (0, 1)]
    return np.array([f(0.0) for f in fits]), np.array([f.deriv()(0.0) for f in fits])

for P in (0.3, 0.9, 1.0):
    for xi in (0.0, 1.0, 3.0):
        for eps in (0.05, 0.2):
            assert np.allclose(direct(P, eps, 0.8, xi), feynman(P, eps, 0.8, xi), rtol=1e-9, atol=1e-9)
for xi in (0.0, 1.0, 3.0):
    for eps in (0.05, 0.2):
        exact = gamma(eps) * np.exp(eps * (0.8 + EG)) * (3 - 2 * eps) / (1 - 2 * eps)
        assert abs(direct(1.0, eps, 0.8, xi).sum() / exact - 1) < 1e-9
# off shell the gauge part of A + P B does not vanish
off = [direct(0.3, 0.2, 0.8, xi) @ np.array([1, 0.3]) for xi in (0.0, 3.0)]
assert abs(off[0] - off[1]) > 1

TOL = 1e-5  # limited by the polynomial extrapolation in eps
for P in (0.3, 0.9, 1.0):
    for xi in (0.0, 1.0, 3.0):
        res, fin = laurent(P, 0.8, xi)
        assert np.allclose(res, [3 + xi, -xi], rtol=0, atol=TOL)
        assert np.allclose(fin, renormalized(P, 0.8, xi), rtol=0, atol=TOL)
for L in (-4 / 3, 0.0, 2.5):
    for xi in (0.0, 1.0, 3.0):
        assert abs(laurent(1.0, L, xi)[1].sum() - (4 + 3 * L)) < TOL
res0, fin0 = laurent(1.0, 0.0, 1.0)
fin4 = laurent(1.0, 0.0, 1.0, True)[1]
assert np.allclose(fin0, [6, -2], rtol=0, atol=TOL) and abs(fin4.sum() - 5) < TOL

# ---------- symbolic expansion and running ----------
e, Ls, a0, lm, cz = sp.symbols('e L a0 lm cz')
F = sp.gamma(1 + e) * sp.exp(e * (Ls + sp.EulerGamma)) * (3 - 2 * e) / (1 - 2 * e)
assert F.subs(e, 0) == 3 and sp.simplify(sp.diff(F, e).subs(e, 0) - 4 - 3 * Ls) == 0
lnm = -sp.log(1 - cz * a0 * sp.exp(-2 * e * lm) / e)  # ln(m/m0), lm = ln mu
rate = sp.diff(sp.diff(lnm, lm), a0).subs({a0: 0, lm: 0})
rate_from_pole = float(sp.simplify(rate).subs(cz, res0.sum()))
rate_from_finite = -(laurent(1.0, 1.0, 1.0)[1].sum() - fin0.sum()) / 0.5
assert abs(rate_from_pole - rate_from_finite) < 10 * TOL and abs(rate_from_pole + 6) < 10 * TOL

# ---------- pole found as a root of the renormalized inverse propagator ----------
Lr, devs = -3.0, {}
for xi in (0.0, 1.0, 2.0):
    devs[xi] = []
    for av in (1e-4, 1e-5, 1e-6):
        def inv_prop(P):
            A, B = renormalized(P, Lr, xi)
            return P * (1 - av * B) - (1 + av * A)
        root = brentq(inv_prop, 0.5, 1.0, xtol=1e-15, rtol=1e-15)
        dev = abs((root - 1) / av - (4 + 3 * Lr))
        assert dev < 60 * av * abs(np.log(av))
        devs[xi].append(dev)
    assert devs[xi][0] > 5 * devs[xi][1] > 25 * devs[xi][2]

# ---------- worked example ----------
Me = pc['electron mass energy equivalent in MeV'][0]
Mm = pc['muon mass energy equivalent in MeV'][0]
Eh = pc['Hartree energy in eV'][0] * 1e-6
a = alpha / (4 * pi)
xf = lambda M, mu, al=alpha: al / pi * (1 + 0.75 * np.log(mu ** 2 / M ** 2))
print("quadrature, on shell, xi=1, L=0 (dimensionless):")
print(f" residues A, B, sum = {res0[0]:.5f}, {res0[1]:.5f}, {res0.sum():.5f}")
print(f" finite A, B, sum = {fin0[0]:.5f}, {fin0[1]:.5f}, {fin0.sum():.5f}")
print(f" finite A, B, sum with 4-dim algebra = {fin4[0]:.5f}, {fin4[1]:.5f}, {fin4.sum():.5f}")
print(f" dln m/dln mu per a: from pole {rate_from_pole:.5f}, from finite part {rate_from_finite:.5f}")
print("root test L=-3, |(M/m-1)/a-(4+3L)| at a=1e-4,1e-5,1e-6:")
for xi in devs:
    print(f" xi={xi:.0f}: " + ", ".join(f"{v:.2e}" for v in devs[xi]))
print(f"alpha = {alpha:.10f}, 1/alpha = {1/alpha:.6f}")
print(f"alpha/pi = {alpha/pi:.6e}, a = {a:.6e}, 3 alpha/(2 pi) = {6*a:.6e}")
print(f"M_e = {Me:.9f} MeV, M_mu = {Mm:.7f} MeV, hartree = {Eh:.7e} MeV")
for name, M, mu in (("electron, mu=M_e", Me, Me), ("muon, mu=M_mu", Mm, Mm), ("electron, mu=M_mu", Me, Mm)):
    L, x = np.log(mu ** 2 / M ** 2), xf(M, mu)
    xq = a * laurent(1.0, L, 1.0)[1].sum()
    assert abs(xq / x - 1) < TOL
    mc = brentq(lambda mm: mm * (1 + xf(mm, mu)) - M, 0.8 * M, 1.2 * M, xtol=1e-15 * M, rtol=1e-15)
    assert abs((mc - M * (1 - x)) / (M * x * (x - 6 * a)) - 1) < 0.1  # third order is a few percent
    print(name + ":")
    print(f" L = {L:.5f}, 1+3L/4 = {1+0.75*L:.5f}, x = {x:.6e}, x from quadrature = {xq:.6e}")
    print(f" M - m = M x = {M*x:.6e} MeV = {M*x/Eh:.6g} hartree")
    print(f" m = M(1-x) = {M*(1-x):.7g} MeV")
    print(f" M - m for m=M/(1+x): {M*x/(1+x):.6e} MeV; with m in the log: {M-mc:.6e} MeV")
    print(f" relative spread of these two from M x: {x/(1+x):.2e}, {abs(M-mc-M*x)/(M*x):.2e}")
assert abs(Me * xf(Me, Me) / Eh * pi * alpha - 1) < 1e-7
print(f"1/(pi alpha) = {1/(pi*alpha):.6g} hartree")
f0 = np.exp(-2 / 3)
print(f"m(mu)=M at mu/M = {f0:.6f}: electron {Me*f0:.6f} MeV, muon {Mm*f0:.4f} MeV")
R = Mm / Me
ratio = lambda mu, al: R * (1 + xf(Me, mu, al)) / (1 + xf(Mm, mu, al))
law = lambda al: R * (1 + 1.5 * al / pi * np.log(R))
for mu in (Mm, 10 * Mm):
    q = (ratio(mu, alpha) - law(alpha)) / (ratio(mu, alpha / 10) - law(alpha / 10))
    assert abs(q / 100 - 1) < 0.03  # remainder is second order in alpha
print(f"pole ratio M_mu/M_e = {R:.5f}, ln ratio = {np.log(R):.5f}")
print(f"relative shift (3 alpha/2 pi) ln ratio = {law(alpha)/R-1:.5e}, MS-bar ratio = {law(alpha):.4f}")
print(f"ratio from m=M/(1+x): {ratio(Mm, alpha):.4f} at mu=M_mu, {ratio(10*Mm, alpha):.4f} at mu=10 M_mu")
print(f"size parameter (alpha/pi) ln(M_mu^2/M_e^2) = {alpha/pi*2*np.log(R):.3e}")
print("all assertions hold")
```

It prints:

```
quadrature, on shell, xi=1, L=0 (dimensionless):
 residues A, B, sum = 4.00000, -1.00000, 3.00000
 finite A, B, sum = 6.00000, -2.00000, 4.00000
 finite A, B, sum with 4-dim algebra = 8.00000, -3.00000, 5.00000
 dln m/dln mu per a: from pole -6.00000, from finite part -6.00000
root test L=-3, |(M/m-1)/a-(4+3L)| at a=1e-4,1e-5,1e-6:
 xi=0: 2.08e-02, 2.76e-03, 3.45e-04
 xi=1: 1.54e-02, 1.99e-03, 2.45e-04
 xi=2: 9.93e-03, 1.22e-03, 1.45e-04
alpha = 0.0072973526, 1/alpha = 137.035999
alpha/pi = 2.322819e-03, a = 5.807049e-04, 3 alpha/(2 pi) = 3.484229e-03
M_e = 0.510998951 MeV, M_mu = 105.6583755 MeV, hartree = 2.7211386e-05 MeV
electron, mu=M_e:
 L = 0.00000, 1+3L/4 = 1.00000, x = 2.322819e-03, x from quadrature = 2.322819e-03
 M - m = M x = 1.186958e-03 MeV = 43.6199 hartree
 m = M(1-x) = 0.509812 MeV
 M - m for m=M/(1+x): 1.184208e-03 MeV; with m in the log: 1.188334e-03 MeV
 relative spread of these two from M x: 2.32e-03, 1.16e-03
muon, mu=M_mu:
 L = 0.00000, 1+3L/4 = 1.00000, x = 2.322819e-03, x from quadrature = 2.322819e-03
 M - m = M x = 2.454253e-01 MeV = 9019.21 hartree
 m = M(1-x) = 105.413 MeV
 M - m for m=M/(1+x): 2.448566e-01 MeV; with m in the log: 2.457097e-01 MeV
 relative spread of these two from M x: 2.32e-03, 1.16e-03
electron, mu=M_mu:
 L = 10.66320, 1+3L/4 = 8.99740, x = 2.089933e-02, x from quadrature = 2.089933e-02
 M - m = M x = 1.067954e-02 MeV = 392.466 hartree
 m = M(1-x) = 0.5003194 MeV
 M - m for m=M/(1+x): 1.046091e-02 MeV; with m in the log: 1.049636e-02 MeV
 relative spread of these two from M x: 2.05e-02, 1.72e-02
1/(pi alpha) = 43.6199 hartree
m(mu)=M at mu/M = 0.513417: electron 0.262356 MeV, muon 54.2468 MeV
pole ratio M_mu/M_e = 206.76828, ln ratio = 5.33160
relative shift (3 alpha/2 pi) ln ratio = 1.85765e-02, MS-bar ratio = 210.6093
ratio from m=M/(1+x): 210.6004 at mu=M_mu, 210.5700 at mu=10 M_mu
size parameter (alpha/pi) ln(M_mu^2/M_e^2) = 2.477e-02
all assertions hold
```
